# Exchange-averaged random anisotropy in 10 nm grains: a numerical check

```python
# Random-anisotropy estimate for exchange-coupled nanocrystalline grains.
# Result under test: K_avg = K1^4 D^6 / A^3, from K_avg = K1 (D/L)^(3/2)
# and L = sqrt(A/K_avg), valid for D well below L0 = sqrt(A/K1).
# K1: cubic anisotropy constant of a grain (J/m3); D: grain size (m);
# A: exchange stiffness (J/m); L: exchange length of the averaged medium (m).
# Order-one factors: c multiplies the averaged amplitude, kappa multiplies L.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(12)
K1, D, A = 8.0e3, 10e-9, 10e-12


def solve_average(size=D, c=1.0, kappa=1.0, Ku=0.0):
    """Self-consistent anisotropy, solved numerically in log K."""
    def mismatch(logK):
        K = np.exp(logK)
        L = kappa * np.sqrt(A / K)
        random_sq = (c * K1) ** 2 * (size / L) ** 3
        return logK - 0.5 * np.log(Ku ** 2 + random_sq)
    return np.exp(brentq(mismatch, np.log(1e-9), np.log(1e9), xtol=1e-13))


# Closed form against the numerical self-consistent solution
K_avg = K1 ** 4 * D ** 6 / A ** 3
L0 = np.sqrt(A / K1)
L = np.sqrt(A / K_avg)
N = (L / D) ** 3
assert abs(solve_average() / K_avg - 1) < 1e-8
assert abs(solve_average(size=L0) / K1 - 1) < 1e-8
K_double = solve_average(size=2 * D)
assert abs(K_double / K_avg - 64) < 1e-5
assert D < L0 < L

# Minimum of exchange cost minus anisotropy gain, found numerically
def energy_scaled(log_ratio):
    length = L * np.exp(log_ratio)
    return (A / length ** 2 - K1 * (D / length) ** 1.5) / K_avg

best = minimize_scalar(energy_scaled, bounds=(-2, 3), method="bounded",
                       options={"xatol": 1e-10})
K_min = K1 * (D / (L * np.exp(best.x))) ** 1.5
assert abs(K_min / K_avg - 27 / 64) < 1e-5

# Averages of randomly rotated cubic grains: peak-to-valley energy
n_dir = 400
height = (np.arange(n_dir) + 0.5) / n_dir
azimuth = np.pi * (3 - np.sqrt(5)) * np.arange(n_dir)
radius = np.sqrt(1 - height ** 2)
directions = np.array([radius * np.cos(azimuth),
                       radius * np.sin(azimuth), height])
grain_counts = np.array([25, 100, 400])
mean_range = []
for count in grain_counts:
    ranges = []
    for _ in range(150):
        rot = Rotation.random(int(count), random_state=rng).as_matrix()
        comp_sq = (rot.reshape(-1, 3) @ directions) ** 2
        fourth = (comp_sq ** 2).reshape(count, 3, n_dir).sum(axis=1)
        surface = ((1 - fourth) / 2).mean(axis=0)
        ranges.append(np.ptp(surface))
    mean_range.append(np.mean(ranges))
mean_range = np.array(mean_range)
slope_N = np.polyfit(np.log(grain_counts), np.log(mean_range), 1)[0]
assert abs(slope_N + 0.5) < 0.04
# A single cubic grain has peak-to-valley energy K1/3
c_cubic = np.mean(mean_range * np.sqrt(grain_counts)) * 3
K_cubic = solve_average(c=c_cubic)
K_kappa2 = solve_average(kappa=2.0)
assert abs(K_cubic / K_avg - c_cubic ** 4) < 1e-5
assert abs(K_kappa2 / K_avg - 2.0 ** -6) < 1e-8

# Ground state of a planar chain with random easy axes, by min-plus recursion.
# Energy per grain in units A/D^2: (angle step)^2 + k sin^2(angle - axis),
# k = K1 D^2/A. No averaging length is assumed.
n_angle, reach, n_chain = 512, 65, 15000
angles = np.arange(n_angle) * np.pi / n_angle
step_cost = ((np.arange(-reach, reach + 1) * np.pi / n_angle) ** 2)[:, None]
axes = rng.uniform(0, np.pi, n_chain)


def chain_gain(k):
    padded = np.zeros(n_angle + 2 * reach)
    windows = np.lib.stride_tricks.sliding_window_view(padded, n_angle)
    work = np.empty((2 * reach + 1, n_angle))
    value = np.zeros(n_angle)
    for axis in axes:
        padded[reach:reach + n_angle] = value
        padded[:reach] = value[-reach:]
        padded[reach + n_angle:] = value[:reach]
        np.add(windows, step_cost, out=work)
        value = work.min(axis=0) + k * np.sin(angles - axis) ** 2
    return k / 2 - value.min() / n_chain


k_low, k_high = 0.02, 0.16
gain_low, gain_high = chain_gain(k_low), chain_gain(k_high)
chain_exponent = np.log(gain_high / gain_low) / np.log(k_high / k_low)
assert abs(chain_exponent - 4 / 3) < 0.10

# Linear tilt on a 3D lattice of randomly rotated cubic grains
n_side, L_test = 96, 6.0            # L_test in grain sizes
n_grain = n_side ** 3
m = rng.normal(size=(n_grain, 3))
m /= np.linalg.norm(m, axis=1)[:, None]
e1 = rng.normal(size=(n_grain, 3))
e1 -= np.sum(e1 * m, axis=1)[:, None] * m
e1 /= np.linalg.norm(e1, axis=1)[:, None]
e2 = np.cross(m, e1)
gradient = 2 * m * (1 - m ** 2)
torques = [np.sum(gradient * e, axis=1) for e in (e1, e2)]
g2_sample = sum(np.mean(t ** 2) for t in torques)
g2 = 80 / 525
assert abs(g2_sample / g2 - 1) < 0.01
wave = 2 - 2 * np.cos(2 * np.pi * np.arange(n_side) / n_side)
half = wave[:n_side // 2 + 1]
stiff = (wave[:, None, None] + wave[None, :, None] + half[None, None, :]
         + L_test ** -2)
tilt_lattice = 0.0                  # in units (K1 D^2/A)^2
for t in torques:
    field = np.fft.rfftn(t.reshape((n_side,) * 3)) / (2 * stiff)
    tilt = np.fft.irfftn(field, s=(n_side,) * 3, axes=(0, 1, 2))
    tilt_lattice += np.mean(tilt ** 2)
tilt_formula = g2 * L_test / (32 * np.pi)
# Tolerance covers sampling noise and the lattice correction of order D/L
assert abs(tilt_lattice / tilt_formula - 1) < 0.12

tilt_sq = g2 * K1 ** 2 * D ** 3 * L / (32 * np.pi * A ** 2)
tilt_deg = np.degrees(np.sqrt(tilt_sq))
L_wander = L / tilt_sq              # linear tilt extrapolated to 1 rad
K_wander = K1 * (D / L_wander) ** 1.5

# Grain-size spread: variance of a volume-weighted random average
spread = 0.2
volumes = np.exp(3 * spread * rng.normal(size=(8000, 500)))
signs = rng.choice([-1.0, 1.0], size=volumes.shape)
total = volumes.sum(axis=1)
averages = (volumes * signs).sum(axis=1) / total
volume_factor_sample = np.mean(averages ** 2) * np.mean(total)
volume_factor = np.exp(13.5 * spread ** 2)
assert abs(volume_factor_sample / volume_factor - 1) < 0.08
K_spread = solve_average(size=D * volume_factor ** (1 / 3))

# Other neglected effects, with round parameters
fraction = 0.75
K_fraction = solve_average(c=np.sqrt(fraction))
assert abs(K_fraction / K_avg - fraction ** 2) < 1e-8
# Ku and the random cubic constant are added in squares with equal weight,
# although a cubic constant K spans an energy range of only K/3 and Ku spans Ku.
# The total is therefore not the energy range of the averaged medium.
Ku = 10.0
K_with_Ku = solve_average(Ku=Ku)
L_with_Ku = np.sqrt(A / K_with_Ku)
random_with_Ku = K1 * (D / L_with_Ku) ** 1.5
magnetostriction, stress = 1e-6, 10e6
K_stress = 1.5 * magnetostriction * stress
polarization = 1.2
K_dipole = polarization ** 2 / (2 * const.mu_0)
temperature = 300.0
kT = const.k * temperature

print(f"Grain anisotropy K1: {K1/1e3:.1f} kJ/m3")
print(f"Grain size D: {D*1e9:.1f} nm")
print(f"Exchange stiffness A: {A*1e12:.1f} pJ/m")
print(f"Single-grain exchange energy density A/D^2: {A/D**2/1e3:.1f} kJ/m3")
print(f"Bare exchange length L0: {L0*1e9:.2f} nm")
print(f"Ratio D/L0: {D/L0:.4f}")
print(f"Averaged anisotropy, unit factors: {K_avg:.3f} J/m3")
print(f"Averaged anisotropy, unit factors: {K_avg/1e3:.6f} kJ/m3")
print(f"Reduction factor K1/K_avg: {K1/K_avg:.1f}")
print(f"Exchange length L: {L*1e9:.1f} nm")
print(f"Grains in L^3: {N:.4e}")
print(f"Square root of grain number: {np.sqrt(N):.1f}")
print(f"Averaged anisotropy for doubled D: {K_double:.1f} J/m3")
print(f"Energy-minimum variant: {K_min:.3f} J/m3")
print(f"Fitted power of N in cubic average: {slope_N:.3f}")
print(f"Cubic amplitude factor c: {c_cubic:.3f}")
print(f"Estimate with this c: {K_cubic:.2f} J/m3")
print(f"Estimate with length factor kappa = 2: {K_kappa2:.4f} J/m3")
print(f"Chain couplings k: {k_low:.2f} and {k_high:.2f}")
print(f"Chain gains (units A/D^2): {gain_low:.5f} and {gain_high:.5f}")
print(f"Chain exponent, measured: {chain_exponent:.3f}")
print(f"Chain exponent, scaling argument: {4/3:.3f}")
print(f"Torque variance, sampled: {g2_sample:.4f}")
print(f"Torque variance, 80/525: {g2:.4f}")
print(f"Lattice test length: {L_test:.1f} grain sizes")
print(f"Lattice tilt variance (scaled): {tilt_lattice:.5f}")
print(f"Formula tilt variance (scaled): {tilt_formula:.5f}")
print(f"Mean-square tilt at L: {tilt_sq:.6f} rad^2")
print(f"Rms tilt at L: {tilt_deg:.2f} degrees")
print(f"Extrapolated wandering length: {L_wander*1e3:.2f} mm")
print(f"Random average at that length: {K_wander:.2e} J/m3")
print(f"Crystalline fraction: {fraction:.2f}")
print(f"Estimate with this fraction: {K_fraction:.2f} J/m3")
print(f"Log-standard deviation of grain size: {spread:.2f}")
print(f"Volume factor, sampled: {volume_factor_sample:.3f}")
print(f"Volume factor, formula: {volume_factor:.3f}")
print(f"Estimate with size spread, median size D: {K_spread:.2f} J/m3")
print(f"Uniform induced anisotropy Ku: {Ku:.1f} J/m3")
print(f"Sum-of-squares total with Ku (not an energy range): {K_with_Ku:.2f} J/m3")
print(f"Random part with Ku: {random_with_Ku:.2f} J/m3")
print(f"Exchange length with Ku: {L_with_Ku*1e9:.0f} nm")
print(f"Magnetostriction constant: {magnetostriction*1e6:.1f} ppm")
print(f"Residual stress: {stress/1e6:.1f} MPa")
print(f"Magnetoelastic anisotropy: {K_stress:.1f} J/m3")
print(f"Magnetic polarization: {polarization:.1f} T")
print(f"Magnetostatic energy scale: {K_dipole/1e3:.0f} kJ/m3")
print(f"Temperature: {temperature:.0f} K")
print(f"K1 D^3 / kT: {K1*D**3/kT:.2f}")
print(f"A D / kT: {A*D/kT:.1f}")
print(f"K_avg L^3 / kT: {K_avg*L**3/kT:.0f}")
print("all good")
```

Running it gives:

```
Grain anisotropy K1: 8.0 kJ/m3
Grain size D: 10.0 nm
Exchange stiffness A: 10.0 pJ/m
Single-grain exchange energy density A/D^2: 100.0 kJ/m3
Bare exchange length L0: 35.36 nm
Ratio D/L0: 0.2828
Averaged anisotropy, unit factors: 4.096 J/m3
Averaged anisotropy, unit factors: 0.004096 kJ/m3
Reduction factor K1/K_avg: 1953.1
Exchange length L: 1562.5 nm
Grains in L^3: 3.8147e+06
Square root of grain number: 1953.1
Averaged anisotropy for doubled D: 262.1 J/m3
Energy-minimum variant: 1.728 J/m3
Fitted power of N in cubic average: -0.489
Cubic amplitude factor c: 1.173
Estimate with this c: 7.75 J/m3
Estimate with length factor kappa = 2: 0.0640 J/m3
Chain couplings k: 0.02 and 0.16
Chain gains (units A/D^2): 0.00127 and 0.02032
Chain exponent, measured: 1.333
Chain exponent, scaling argument: 1.333
Torque variance, sampled: 0.1524
Torque variance, 80/525: 0.1524
Lattice test length: 6.0 grain sizes
Lattice tilt variance (scaled): 0.00926
Formula tilt variance (scaled): 0.00909
Mean-square tilt at L: 0.001516 rad^2
Rms tilt at L: 2.23 degrees
Extrapolated wandering length: 1.03 mm
Random average at that length: 2.42e-04 J/m3
Crystalline fraction: 0.75
Estimate with this fraction: 2.30 J/m3
Log-standard deviation of grain size: 0.20
Volume factor, sampled: 1.758
Volume factor, formula: 1.716
Estimate with size spread, median size D: 12.06 J/m3
Uniform induced anisotropy Ku: 10.0 J/m3
Sum-of-squares total with Ku (not an energy range): 14.59 J/m3
Random part with Ku: 10.62 J/m3
Exchange length with Ku: 828 nm
Magnetostriction constant: 1.0 ppm
Residual stress: 10.0 MPa
Magnetoelastic anisotropy: 15.0 J/m3
Magnetic polarization: 1.2 T
Magnetostatic energy scale: 573 kJ/m3
Temperature: 300 K
K1 D^3 / kT: 1.93
A D / kT: 24.1
K_avg L^3 / kT: 3772
all good
```
